# Bounding the single-valley Coulomb donor energy in 3C-SiC: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""Single-valley Coulomb donor in 3C-SiC.
Result under test: the ground-state binding energy of
  H = -(dx^2+dy^2)/(2 mt) - dz^2/(2 ml) - 1/(eps r)   (hartree units)
lies between 45 and 50 meV for mt=0.247, ml=0.677, eps=9.72.
gamma = mt/ml; effective length a* = eps/mt; Ry* = mt/(2 eps^2) hartree.
kappa^2 is the binding in Ry*; q = (b/a)^2 is the squared axis ratio of
the trial function exp(-sqrt(rho^2/a^2 + z^2/b^2)).
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar
from scipy.special import eval_genlaguerre, eval_legendre, gammaln, roots_laguerre

mt, ml, eps = 0.247, 0.677, 9.72
gamma = mt / ml
hartree_mev = const.physical_constants["Hartree energy in eV"][0] * 1e3
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
a_star = eps / mt
ry_star = mt / (2 * eps**2) * hartree_mev

# ---------- ellipsoidal trial function ----------
def trial_binding(q):
    e = np.sqrt(1 - q)
    return 3 * (np.arcsin(e) / e)**2 / (2 + gamma / q)

best = minimize_scalar(lambda q: -trial_binding(q), bounds=(0.05, 0.99),
                       method="bounded", options={"xatol": 1e-10})
q_best = best.x
w_trial = trial_binding(q_best)
e_best = np.sqrt(1 - q_best)
a_trial = 2 * ((2 + gamma / q_best) / 3) / (2 * np.arcsin(e_best) / e_best)
b_trial = a_trial * np.sqrt(q_best)
w_sphere = 3 / (2 + gamma)

u_nodes, u_weights = np.polynomial.legendre.leggauss(140)

def quadrature_energy(a, b):
    """Energy expectation from the wavefunction, with numerical gradients."""
    t, wt = roots_laguerre(30)
    s = np.sqrt((1 - u_nodes**2) / a**2 + u_nodes**2 / b**2)[:, None]
    r = t[None, :] / (2 * s)
    z = r * u_nodes[:, None]
    rho = r * np.sqrt(1 - u_nodes**2)[:, None]
    def psi(x, y):
        return np.exp(-np.sqrt(x**2 / a**2 + y**2 / b**2))
    h = 1e-4
    f = psi(rho, z)
    d_rho = (psi(rho + h, z) - psi(rho - h, z)) / (2 * h * f)
    d_z = (psi(rho, z + h) - psi(rho, z - h)) / (2 * h * f)
    weight = u_weights[:, None] * wt[None, :] * r**2 / (2 * s)
    local = d_rho**2 + gamma * d_z**2 - 2 / r
    return np.sum(weight * local) / np.sum(weight)

assert abs(quadrature_energy(a_trial, b_trial) + w_trial) < 1e-5
a_sphere = (2 + gamma) / 3
assert abs(quadrature_energy(a_sphere, a_sphere) + w_sphere) < 1e-5
# the stationary point is a minimum of the directly integrated energy
for fa, fb in ((1.05, 1), (0.95, 1), (1, 1.05), (1, 0.95)):
    assert quadrature_energy(fa * a_trial, fb * b_trial) > -w_trial

# ---------- Coulomb Sturmian matrix ----------
rs, ks = sp.symbols("r kappa", positive=True)
ns, ls = 5, 2
phi = rs**ls * sp.exp(-ks * rs) * sp.assoc_laguerre(ns - ls - 1, 2 * ls + 1, 2 * ks * rs)
residual = (-sp.diff(phi, rs, 2) - 2 * sp.diff(phi, rs) / rs
            + ls * (ls + 1) * phi / rs**2 + ks**2 * phi - 2 * ks * ns * phi / rs)
assert sp.simplify(residual * sp.exp(ks * rs)) == 0

n_big = 40
states = [(n, l) for n in range(1, n_big + 1) for l in range(0, n, 2)]
n_of = np.array([s[0] for s in states])
l_of = np.array([s[1] for s in states])
x, wx = roots_laguerre(n_big + 5)
radial = np.array([
    np.exp(0.5 * (gammaln(n - l) - gammaln(n + l + 1)) + l * np.log(x))
    * eval_genlaguerre(n - l - 1, 2 * l + 1, x) * np.sqrt(wx * x)
    for n, l in states])
overlap_r = radial @ radial.T
same_l = l_of[:, None] == l_of[None, :]
assert np.max(np.abs((overlap_r - np.eye(len(states)))[same_l])) < 1e-8

l_even = np.arange(0, n_big, 2)
legendre = np.array([np.sqrt(l + 0.5) * eval_legendre(l, u_nodes) for l in l_even])
g_values = 1 / np.sqrt(1 - (1 - gamma) * u_nodes**2)
g_angular = (legendre * (u_weights * g_values)) @ legendre.T
g_matrix = overlap_r * g_angular[np.ix_(l_of // 2, l_of // 2)]
k_matrix = g_matrix / np.sqrt(np.outer(n_of, n_of))
g_max = 1 / np.sqrt(gamma)
half_spread = (g_max - 1) / 2

def kappa_bounds(n_cut):
    keep = n_of <= n_cut
    low = np.linalg.eigvalsh(k_matrix[np.ix_(keep, keep)])[-1]
    coupling = half_spread / np.sqrt(n_cut + 1)
    rest = g_max / (n_cut + 1)
    high = np.linalg.eigvalsh([[low, coupling], [coupling, rest]])[-1]
    return low, high

cuts = (1, 3, 6, 10, 20, 40)
bounds = {c: np.array(kappa_bounds(c))**2 * ry_star for c in cuts}
binding = bounds[40][0]
assert abs(bounds[1][0] / ry_star - trial_binding(gamma)) < 1e-8
block = g_matrix[np.ix_(n_of <= 6, n_of > 6)]
block_norm = np.linalg.norm(block, 2)
assert block_norm <= half_spread
for c in cuts:
    assert bounds[c][0] <= binding + 1e-9 and binding < bounds[c][1]
assert 0 <= binding - bounds[20][0] < 5e-4 * ry_star
assert w_sphere * ry_star > 45 and bounds[40][1] < 50
assert w_trial * ry_star < binding

# ---------- independent Gaussian calculation, original coordinates ----------
def gaussian_binding(m_perp, m_long, dielectric):
    alpha0 = 0.03 * 2.2**np.arange(14) * (m_perp / dielectric)**2
    ratios = np.array([0.7, 1.3, 2.2, 3.6])
    al = np.repeat(alpha0, len(ratios))
    be = (alpha0[:, None] * ratios[None, :]).ravel()
    p = al[:, None] + al[None, :]
    qz = be[:, None] + be[None, :]
    s = np.pi**1.5 / (p * np.sqrt(qz))
    kinetic = s * (2 * np.outer(al, al) / (m_perp * p)
                   + np.outer(be, be) / (m_long * qz))
    attraction = np.zeros_like(s)
    for u, w in zip(*np.polynomial.legendre.leggauss(50)):
        attraction += np.pi * w / (p + (qz - p) * u**2)
    h = kinetic - attraction / dielectric
    norm = np.sqrt(np.outer(np.diag(s), np.diag(s)))
    s, h = s / norm, h / norm
    val, vec = eigh(s)
    keep = val > 1e-8
    basis = vec[:, keep] / np.sqrt(val[keep])
    return -eigh(basis.T @ h @ basis, eigvals_only=True)[0]

assert abs(gaussian_binding(1, 1, 1) - 0.5) < 2e-4
binding_gauss = gaussian_binding(mt, ml, eps) * hartree_mev
assert abs(binding_gauss - binding) < 0.02
assert binding_gauss < bounds[40][1]

# ---------- neglected effects: incomplete screening and valley coupling ----------
a_bohr, b_bohr = a_trial * a_star, b_trial * a_star
density0 = 1 / (np.pi * a_bohr**2 * b_bohr)
lattice_nm = 0.436
q_valley = np.sqrt(2) * 2 * np.pi / (lattice_nm / bohr_nm)
s_angle = np.sqrt((1 - u_nodes**2) / a_bohr**2 + u_nodes**2 / b_bohr**2)

def mean_yukawa(k):
    """Trial-state mean of exp(-k r)/r, radial integral done in closed form."""
    return (np.sum(u_weights / (2 * s_angle + k)**2)
            / np.sum(u_weights * 2 / (2 * s_angle)**3))

core_rows = []
for length_nm in (0.05, 0.08):
    k = bohr_nm / length_nm
    intra = 4 * np.pi * density0 * (1 - 1 / eps) / k**2
    inter = 4 * np.pi * density0 * (1 / (eps * q_valley**2)
                                    + (1 - 1 / eps) / (q_valley**2 + k**2))
    ratio = mean_yukawa(k) * (1 - 1 / eps) / intra
    assert 0.7 < ratio < 1
    fourier = quad(lambda r: 4 * np.pi * r * np.sin(q_valley * r) / q_valley
                   * np.exp(-k * r) / 1.0, 0, 45 / k, limit=500)[0]
    # r^2 * sin(Qr)/(Qr) * exp(-kr)/r equals sin(Qr) exp(-kr)/Q
    fourier = quad(lambda r: 4 * np.pi * np.sin(q_valley * r) / q_valley
                   * np.exp(-k * r), 0, 45 / k, limit=500)[0]
    assert abs(fourier * (q_valley**2 + k**2) / (4 * np.pi) - 1) < 1e-6
    valley = intra * np.eye(3) + inter * (np.ones((3, 3)) - np.eye(3))
    shifts = np.linalg.eigvalsh(valley) * hartree_mev
    core_rows.append((length_nm, intra * hartree_mev, inter * hartree_mev,
                      shifts[-1], shifts[0], ratio))
# the envelope hardly changes the Coulomb tail at the intervalley wavevector
k_env = 2 / b_bohr
tail = quad(lambda r: np.sin(q_valley * r) / q_valley * np.exp(-k_env * r),
            0, 45 / k_env, limit=1000)[0]
assert abs(tail * q_valley**2 - 1) < 0.02

# ---------- neglected effects: polar lattice ----------
eps_high, phonon_mev = 6.5, 120.0
mass_dos = (mt**2 * ml)**(1 / 3)
alpha_polaron = (1 / eps_high - 1 / eps) * np.sqrt(
    mass_dos * hartree_mev / (2 * phonon_mev))

def phonon_energy(p):
    """Minus second-order energy over alpha, units hbar=omega=2m=1."""
    return quad(lambda y: np.log((1 + y * y + 2 * p * y) / (1 + y * y - 2 * p * y))
                / (2 * p * y), 0, np.inf, epsabs=1e-11, limit=300)[0] * 2 / np.pi

assert abs(phonon_energy(0.5) - np.arcsin(0.5) / 0.5) < 1e-7
assert abs((phonon_energy(0.1) - 1) / 0.1**2 - 1 / 6) < 2e-3
polaron_shift = binding * alpha_polaron / 6

# ---------- neglected effects: temperature and free carriers ----------
temperature, donors_cm3 = 300.0, 1e16
kt_mev = const.k * temperature / const.e * 1e3
thermal = const.m_e * const.k * temperature / (2 * np.pi * const.hbar**2)
nc_cm3 = 3 * 2 * (mass_dos * thermal)**1.5 * 1e-6
def k_integral(m):
    c = const.hbar**2 / (2 * m * const.m_e * const.k * temperature)
    scale = 1 / np.sqrt(c)
    return scale * quad(lambda y: np.exp(-y * y), -12, 12)[0] / (2 * np.pi)
assert abs(6 * k_integral(mt)**2 * k_integral(ml) * 1e-6 / nc_cm3 - 1) < 1e-8
mass_action = nc_cm3 / 6 * np.exp(-binding / kt_mev)
electrons = 2 * donors_cm3 / (1 + np.sqrt(1 + 4 * donors_cm3 / mass_action))
assert abs(electrons**2 / (donors_cm3 - electrons) / mass_action - 1) < 1e-8
assert electrons / nc_cm3 < 0.01
debye_nm = np.sqrt(eps * const.epsilon_0 * const.k * temperature
                   / (const.e**2 * electrons * 1e6)) * 1e9
k_debye = bohr_nm / debye_nm
screen_shift = k_debye / eps * hartree_mev
screen_mean = (mean_yukawa(0) - mean_yukawa(k_debye)) / eps * hartree_mev
assert abs(screen_mean / screen_shift - 1) < 0.1

# ---------- output ----------
print(f"masses mt, ml (free-electron mass): {mt}, {ml}")
print(f"dielectric constant: {eps}")
print(f"gamma = mt/ml: {gamma:.5f}")
print(f"effective length a*: {a_star:.3f} bohr = {a_star*bohr_nm:.4f} nm")
print(f"effective Rydberg Ry*: {ry_star:.4f} meV")
print(f"spherical trial binding: {w_sphere:.5f} Ry* = {w_sphere*ry_star:.3f} meV")
print(f"best q=(b/a)^2: {q_best:.4f}")
print(f"trial radii a, b: {a_trial:.4f}, {b_trial:.4f} a*")
print(f"trial radii a, b: {a_bohr*bohr_nm:.3f}, {b_bohr*bohr_nm:.3f} nm")
print(f"ellipsoidal trial binding: {w_trial:.5f} Ry* = {w_trial*ry_star:.3f} meV")
print(f"g maximum, half spread: {g_max:.5f}, {half_spread:.5f}")
print(f"norm of G block between n<=6 and 7..40: {block_norm:.5f}")
for c in cuts:
    print(f"N={c}: binding bounds {bounds[c][0]:.4f} to {bounds[c][1]:.4f} meV")
print(f"N=40 matrix size: {len(states)}")
print(f"N=40 kappa: {np.sqrt(binding/ry_star):.6f}")
print(f"N=40 binding: {binding/ry_star:.5f} Ry* = {binding/hartree_mev:.7f} hartree")
print(f"Gaussian-basis binding: {binding_gauss:.4f} meV")
print(f"density-of-states mass: {mass_dos:.4f} free-electron mass")
print(f"hydrogenic binding, that mass: {mass_dos/(2*eps**2)*hartree_mev:.3f} meV")
mass_recip = 3 / (2 / mt + 1 / ml)
print(f"reciprocal-average mass: {mass_recip:.4f} free-electron mass")
print(f"hydrogenic binding, that mass: {mass_recip/(2*eps**2)*hartree_mev:.3f} meV")
print(f"rough lattice constant: {lattice_nm} nm")
print(f"trial density at donor: {density0:.3e} bohr^-3")
print(f"intervalley wavevector: {q_valley:.3f} bohr^-1")
for row in core_rows:
    print(f"core length {row[0]} nm: intra {row[1]:.2f}, inter {row[2]:.2f} meV")
    print(f"  first-order added binding: singlet {row[3]:.2f}, doublet {row[4]:.2f} meV")
    print(f"  integrated/contact intravalley shift: {row[5]:.3f}")
print(f"rough high-frequency eps: {eps_high}; phonon: {phonon_mev} meV")
print(f"binding/phonon energy: {binding/phonon_mev:.3f}")
print(f"polaron alpha: {alpha_polaron:.3f}; binding change: {polaron_shift:.2f} meV")
print(f"temperature: {temperature} K; kT: {kt_mev:.2f} meV")
print(f"donor density: {donors_cm3:.1e} cm^-3")
print(f"three-valley band density Nc: {nc_cm3:.3e} cm^-3")
print(f"ionized fraction (ground level only, degeneracy 6): {electrons/donors_cm3:.4f}")
print(f"Debye length: {debye_nm:.2f} nm")
print(f"screening loss, constant-shift estimate: {screen_shift:.2f} meV")
print(f"screening loss, trial-state mean: {screen_mean:.2f} meV")
print("no test failed")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 189, in <module>
    assert abs(phonon_energy(0.5) - np.arcsin(0.5) / 0.5) < 1e-7
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The program's test of the second-order electron-phonon energy used the prefactor 2/pi, although the angular integral, written as a logarithm over 2 p y, already contains that factor of two; the computed side was therefore twice arcsin(p)/p. The prefactor is now 1/pi, with the tested formula and the tolerances of the assertions unchanged, and the logarithm is evaluated with log1p for accuracy. The absolute tolerance requested of the quadrature, epsabs, is loosened from 1e-11 to 1e-10. A redundant Fourier integral whose value was immediately overwritten, and which no test used, has also been removed.

Repair:

```diff
@@ -160,6 +160,4 @@
     ratio = mean_yukawa(k) * (1 - 1 / eps) / intra
     assert 0.7 < ratio < 1
-    fourier = quad(lambda r: 4 * np.pi * r * np.sin(q_valley * r) / q_valley
-                   * np.exp(-k * r) / 1.0, 0, 45 / k, limit=500)[0]
     # r^2 * sin(Qr)/(Qr) * exp(-kr)/r equals sin(Qr) exp(-kr)/Q
     fourier = quad(lambda r: 4 * np.pi * np.sin(q_valley * r) / q_valley
@@ -183,7 +181,9 @@
 
 def phonon_energy(p):
-    """Minus second-order energy over alpha, units hbar=omega=2m=1."""
-    return quad(lambda y: np.log((1 + y * y + 2 * p * y) / (1 + y * y - 2 * p * y))
-                / (2 * p * y), 0, np.inf, epsabs=1e-11, limit=300)[0] * 2 / np.pi
+    """Minus second-order energy over alpha, units hbar=omega=2m=1.
+    The integral over the phonon direction is done in closed form."""
+    def integrand(y):
+        return np.log1p(4 * p * y / (1 + y * y - 2 * p * y)) / (2 * p * y)
+    return quad(integrand, 0, np.inf, epsabs=1e-10, limit=300)[0] / np.pi
 
 assert abs(phonon_energy(0.5) - np.arcsin(0.5) / 0.5) < 1e-7
```

Output now:

```
masses mt, ml (free-electron mass): 0.247, 0.677
dielectric constant: 9.72
gamma = mt/ml: 0.36484
effective length a*: 39.352 bohr = 2.0824 nm
effective Rydberg Ry*: 35.5701 meV
spherical trial binding: 1.26858 Ry* = 45.124 meV
best q=(b/a)^2: 0.4896
trial radii a, b: 0.8215, 0.5748 a*
trial radii a, b: 1.711, 1.197 nm
ellipsoidal trial binding: 1.35595 Ry* = 48.231 meV
g maximum, half spread: 1.65556, 0.32778
norm of G block between n<=6 and 7..40: 0.17279
N=1: binding bounds 47.6330 to 57.9905 meV
N=3: binding bounds 47.9493 to 50.8301 meV
N=6: binding bounds 48.1878 to 49.5440 meV
N=10: binding bounds 48.2376 to 49.0314 meV
N=20: binding bounds 48.2545 to 48.6440 meV
N=40: binding bounds 48.2573 to 48.4502 meV
N=40 matrix size: 420
N=40 kappa: 1.164767
N=40 binding: 1.35668 Ry* = 0.0017734 hartree
Gaussian-basis binding: 48.2576 meV
density-of-states mass: 0.3457 free-electron mass
hydrogenic binding, that mass: 49.779 meV
reciprocal-average mass: 0.3133 free-electron mass
hydrogenic binding, that mass: 45.124 meV
rough lattice constant: 0.436 nm
trial density at donor: 1.347e-05 bohr^-3
intervalley wavevector: 1.078 bohr^-1
core length 0.05 nm: intra 3.69, inter 2.22 meV
  first-order added binding: singlet 8.12, doublet 1.47 meV
  integrated/contact intravalley shift: 0.878
core length 0.08 nm: intra 9.44, inter 2.99 meV
  first-order added binding: singlet 15.42, doublet 6.45 meV
  integrated/contact intravalley shift: 0.815
rough high-frequency eps: 6.5; phonon: 120.0 meV
binding/phonon energy: 0.402
polaron alpha: 0.319; binding change: 2.57 meV
temperature: 300.0 K; kT: 25.85 meV
donor density: 1.0e+16 cm^-3
three-valley band density Nc: 1.530e+19 cm^-3
ionized fraction (ground level only, degeneracy 6): 0.9758
Debye length: 37.72 nm
screening loss, constant-shift estimate: 3.93 meV
screening loss, trial-state mean: 3.81 meV
no test failed
```
